# Noise temperature of a forward-biased Schottky diode with series resistance

## Question

A Au/n-Si Schottky diode carries a steady forward current $I$. Its barrier region is at temperature $T$. In series with the barrier lies an ohmic region of resistance $R_s$ whose electrons have temperature $T_s$.

(a) Find the current noise of the barrier.
(b) Find the small-signal resistance $r_j$ of the barrier and its noise temperature.
(c) Find the voltage noise at the terminals.
(d) Find the noise temperature $T_n$ of the whole diode.
(e) Show how $T_n$ depends on current.
(f) Evaluate $T_n$ at 1 mA.

## Premises and conventions

The elementary charge is $q>0$ and Boltzmann's constant is $k$. The barrier voltage $V$ is positive when the metal is positive with respect to the semiconductor, and $I$ is positive in the forward direction. Spectral densities are one-sided, so the variance of a signal is the integral of its density over $0<f<\infty$.

1. Electrons cross the barrier by thermionic emission in two opposite streams. Each stream is proportional to the Boltzmann factor of the barrier height that it meets, with a prefactor independent of $V$.
2. The barrier height measured from the metal Fermi level is $\Phi=\Phi_0+(1-1/n)\,qV$, with a constant ideality factor $1\le n<2$.
3. Crossings are independent random events. At fixed $V$ each stream is a Poisson process, and the two streams are independent of each other.
4. The frequency is low enough for each crossing to count as an instantaneous transfer of $q$, and for the current through the junction capacitance to be left out. It also satisfies $hf\ll kT$ and $hf\ll kT_s$.
5. The series region is ohmic, with a constant $R_s$. Its noise is thermal noise at $T_s$, with voltage density $4kT_sR_s$, and is independent of the barrier noise.
6. There is no other noise source.

## Solution

### (a) Current noise of the barrier

**The two streams.** Under the voltage $V$ the Fermi level of the semiconductor lies $qV$ above that of the metal. Electrons coming from the metal meet the height $\Phi$, and electrons coming from the semiconductor meet $\Phi-qV$. By premise 2,

$$\Phi-qV=\Phi_0-\frac{qV}{n}.$$

Let $F$ be the magnitude of the current carried from semiconductor to metal, and $G$ that of the current carried from metal to semiconductor. At $V=0$ there is no net current, so both equal the same value $I_0$. Premise 1 then gives

$$F=I_0\,e^{qV/(nkT)},\qquad G=I_0\,e^{-(1-1/n)qV/(kT)}=F\,e^{-qV/(kT)}.$$

The net forward current is $I=F-G$.

**Noise of one stream.** Let crossings occur at the mean rate $\lambda$. The number $N$ of crossings in a window of length $\tau$ is Poisson distributed, so its variance equals its mean $\lambda\tau$. The current averaged over the window is $qN/\tau$, and its variance is

$$\frac{q^2\lambda\tau}{\tau^2}=\frac{q^2\lambda}{\tau}.$$

The same variance follows from the spectral density. Instantaneous, independent crossings leave the current fluctuations at different times uncorrelated, so their density $S$ does not depend on frequency. Averaging over a window $\tau$ multiplies the density by $[\sin(\pi f\tau)/(\pi f\tau)]^2$. With $y=\pi f\tau$ the variance is

$$\frac{S}{\pi\tau}\int_0^\infty\frac{\sin^2y}{y^2}\,dy .$$

Integration by parts gives

$$\int_0^\infty\frac{\sin^2y}{y^2}\,dy=\left[-\frac{\sin^2y}{y}\right]_0^\infty+\int_0^\infty\frac{\sin2y}{y}\,dy=\frac{\pi}{2},$$

because the bracket vanishes at both ends. The variance is therefore $S/(2\tau)$. Equating the two expressions yields

$$S=2q^2\lambda=2q\,(q\lambda),$$

which is $2q$ times the mean current of the stream.

**Both streams.** The mean currents subtract, but the variances of independent streams add. Hence

$$\boxed{S_i=2q(F+G)}$$

### (b) Small-signal resistance and noise temperature of the barrier

Differentiating $I=F-G$ with respect to $V$ gives

$$\frac{1}{r_j}=\frac{dI}{dV}=\frac{q}{kT}\left[\frac{F}{n}+\left(1-\frac1n\right)G\right].$$

Set $w=e^{-qV/(kT)}$, so that $G=wF$ and $I=F(1-w)$. Then

$$r_j=\frac{nkT}{qI}\;\frac{1-w}{1+(n-1)w}.$$

A resistance $r_j$ at temperature $T_j$ has the thermal current density $4kT_j/r_j$. The noise temperature of the barrier is the $T_j$ for which this equals $S_i$:

$$T_j=\frac{S_i\,r_j}{4k}=\frac{nT}{2}\;\frac{1+w}{1+(n-1)w}.$$

**Equilibrium check.** At $V=0$ we have $w=1$, and the last fraction is $2/n$. This gives $T_j=T$, as Nyquist's theorem requires.

**Forward limit.** For $qV\gg kT$, $w\to0$ and

$$r_j=\frac{nkT}{qI},\qquad S_i=2qI,\qquad T_j=\frac{nT}{2}.$$

The condition can be put in terms of current. From $I=I_0e^{qV/(nkT)}(1-w)$ it follows that $I<I_0e^{qV/(nkT)}$, and therefore $w<(I_0/I)^n$. The relative deviation of $T_j$ from $nT/2$ is

$$\frac{T_j-nT/2}{nT/2}=\frac{(2-n)w}{1+(n-1)w}<(2-n)\left(\frac{I_0}{I}\right)^n .$$

The forward limit thus holds for $I\gg I_0$. Parts (c) to (e) use it.

### (c) Voltage noise at the terminals

Let the diode be biased by a constant-current source, so that the total current does not fluctuate. Let $i_n$ be the barrier current fluctuation at fixed voltage, and $v_j$ the resulting fluctuation of the barrier voltage. To first order the total current fluctuation is

$$\frac{v_j}{r_j}+i_n=0,\qquad\text{so}\qquad v_j=-r_j\,i_n .$$

The series region adds its thermal voltage $e_s$. No fluctuating current flows through $R_s$, so there is no further voltage drop. The terminal fluctuation is

$$v=-r_j\,i_n+e_s .$$

Since $i_n$ and $e_s$ are independent, their cross term averages to zero, and

$$\boxed{S_V=2qI\,r_j^2+4kT_sR_s}$$

One factor $r_j$ in the first term can be replaced by $nkT/(qI)$:

$$2qI\,r_j^2=2nkT\,r_j=4k\left(\frac{nT}{2}\right)r_j .$$

The barrier contributes the thermal noise of a resistance $r_j$ at temperature $nT/2$.

### (d) Noise temperature of the diode

For small signals the diode is a voltage source of density $S_V$ behind the resistance $r=r_j+R_s$. A noiseless load $R_L$ receives from it the power per unit bandwidth

$$P=\frac{S_VR_L}{(r+R_L)^2},\qquad \frac{dP}{dR_L}=S_V\,\frac{r-R_L}{(r+R_L)^3}.$$

The derivative is positive for $R_L<r$ and negative for $R_L>r$. The maximum is at $R_L=r$, and the available power per unit bandwidth is $S_V/(4r)$. For a resistor at temperature $\Theta$, $S_V=4k\Theta r$, and the available power is $k\Theta$ per unit bandwidth. The noise temperature of the diode is accordingly defined by $kT_n=S_V/(4r)$. Inserting $S_V$ from part (c),

$$\boxed{T_n=\frac{(nT/2)\,r_j+T_sR_s}{r_j+R_s}}$$

This is an average of $nT/2$ and $T_s$, weighted by the two resistances.

### (e) Dependence on current

Define the current at which the two resistances are equal, and measure $I$ in units of it:

$$I_c=\frac{nkT}{qR_s},\qquad x=\frac{I}{I_c}=\frac{R_s}{r_j}.$$

Dividing numerator and denominator of $T_n$ by $r_j$ gives

$$T_n=\frac{nT/2+x\,T_s}{1+x}.$$

**Constant $T_s$.** The derivative is

$$\frac{dT_n}{dx}=\frac{T_s-nT/2}{(1+x)^2}.$$

For $T_s\ge T$ and $n<2$ it is positive, so $T_n$ rises with current. The limits are:

- For $x\ll1$, $T_n\to nT/2$. Together with the forward condition this is the range $I_0\ll I\ll I_c$, which exists if $I_0\ll I_c$.
- For $x=1$, $T_n$ is the mean of $nT/2$ and $T_s$.
- For $x\gg1$, $T_n\to T_s$.

The low-current limit $nT/2$ does not extend to zero current. There $T_j=T$ by part (b), and in equilibrium also $T_s=T$, so the weighted average gives $T_n=T$.

**$T_s$ rising with current.** If the current heats the electrons of the series region, $T_s$ is a function of $x$, and the product rule gives

$$\frac{dT_n}{dx}=\frac{T_s-nT/2}{(1+x)^2}+\frac{x}{1+x}\,\frac{dT_s}{dx}.$$

Both terms are non-negative when $T_s\ge T$ does not fall with current, so $T_n$ still rises.

**Comparison with a resistor at $T$.** Multiplying $T_n<T$ by $1+x$ and collecting terms gives the equivalent condition

$$x\,(T_s-T)<\left(1-\frac n2\right)T .$$

When it is met, the diode delivers less available noise power than a resistor at the temperature of its own barrier. For $T_s=T$ it is met at every forward current covered by the premises, since $n<2$.

### (f) Numerical illustration

The model Au/n-Si diode carries $I=$ 1 mA at $T=$ 300 K. Its other parameters are assumed: $n=$ 1.05, $R_s=$ 10 Ω, $T_s=$ 320 K and $I_0=$ 1 nA.

**Forward condition.** Solving $I=I_0e^{qV/(nkT)}(1-e^{-qV/(kT)})$ gives $V=$ 0.375 V and $w=$ 5.0 × 10⁻⁷. The forward limit therefore applies.

**Resistances.** The barrier resistance is

$r_j=nkT/(qI)=$ 27.1 Ω,

and the total small-signal resistance is $r_j+R_s=$ 37.1 Ω. The two parts would be equal at $I_c=$ 2.71 mA, so $x=$ 0.368.

**Voltage noise.** The two contributions to $S_V$ are

| Source | Density (V²/Hz) |
|---|---|
| Barrier, $2qI\,r_j^2$ | 2.36 × 10⁻¹⁹ |
| Series region, $4kT_sR_s$ | 1.77 × 10⁻¹⁹ |
| Sum, $S_V$ | 4.13 × 10⁻¹⁹ |

**Noise temperature.** The barrier alone has $nT/2=$ 157.5 K. The weighted average is

$T_n=[(nT/2)\,r_j+T_sR_s]/(r_j+R_s)=$ **201 K**.

The comparison condition of part (e) reads 7.37 K < 142 K and is met. At this current the model diode has a noise temperature below the temperature $T$ of its barrier, although the electrons of its series region are hotter than $T$.